# Exponential Decay of the Electron Interaction Inside a Grounded Cylinder: verification in Python

```python
"""
Result under test: two electrons on the axis of a grounded metal cylinder
(radius R, uniform permittivity eps) at separation z have the mutual energy
  W(z) = e^2/(2 pi eps R) * sum_n exp(-x_n |z|/R) / (x_n J1(x_n)^2),
where x_n are the zeros of J0, so W decays as exp(-2.405 |z|/R) at large z.
Scaled form: g(s) = W * 4 pi eps R / e^2, with s = |z|/R.
Energies are in eV and lengths in nm unless a name says otherwise.
Example: In2O3 core, Al2O3 shell, metal gate all around (rough parameters).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import (j0, j1, y0, y1, jn_zeros, i0e, i1e, k0e, k1e)

pi = np.pi
zeros = jn_zeros(0, 300)
x1, x2 = zeros[:2]
amplitudes = 2 / (zeros * j1(zeros)**2)


def series(s):
    return np.sum(amplitudes * np.exp(-zeros * s))


# ---- Road 1: Fourier integral, free Coulomb term minus image term ----
def image_kernel(k):
    return k0e(k) / i0e(k) * np.exp(-2 * k)


def fourier(s):
    value = quad(lambda k: np.cos(k * s) * image_kernel(k), 0, 20,
                 epsabs=1e-12, epsrel=1e-12, limit=300)[0]
    return 1 / s - 2 / pi * value


for s in (0.3, 1.0, 2.0, 3.0):
    assert abs(series(s) - fourier(s)) < 1e-9
image_constant = 2 / pi * quad(image_kernel, 0, 20, limit=300)[0]
assert abs(series(0.05) - (1 / 0.05 - image_constant)) < 2e-3

# ---- Road 2: add the potential of the induced wall charge directly ----
dk, dz = 0.05, 0.05
k_grid = np.arange(0, 40, dk)
wall_z = np.arange(-300, 301) * dz
k_weight = np.exp(-k_grid) / i0e(k_grid) * dk / pi
k_weight[0] *= 0.5
wall_charge = np.cos(np.outer(wall_z, k_grid)) @ k_weight
total_wall_charge = -np.sum(wall_charge) * dz


def superposed(s):
    return 1 / s - dz * np.sum(wall_charge / np.sqrt(1 + (s - wall_z)**2))


assert abs(total_wall_charge + 1) < 1e-10
for s in (0.5, 1.0, 3.0, 5.0):
    assert abs(superposed(s) / series(s) - 1) < 1e-7
measured_rate = np.log(superposed(4.0) / superposed(5.0))
assert abs(measured_rate - x1) < 2e-5


def remainder(s):
    return superposed(s) * np.exp(x1 * s) / amplitudes[0] - 1


assert 0 < remainder(2.0) <= remainder(1.0) * np.exp(-(x2 - x1))


# ---- Road 3: finite-volume radial modes, no Bessel functions ----
def radial_modes(radius, cells, permittivity, loss=None, count=12):
    """Solve -(1/r)(r eps u')' + loss u = k^2 eps u with u(radius) = 0."""
    h = radius / cells
    r = (np.arange(cells) + 0.5) * h
    eps = permittivity(r)
    area = 2 * pi * r * h
    mass = area * eps
    faces = np.arange(1, cells) * h
    eps_face = 2 * eps[:-1] * eps[1:] / (eps[:-1] + eps[1:])
    link = 2 * pi * faces * eps_face / h
    diagonal = np.zeros(cells)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 4 * pi * radius * eps[-1] / h
    if loss is not None:
        diagonal += loss(r) * area
    off = -link / np.sqrt(mass[:-1] * mass[1:])
    values, vectors = eigh_tridiagonal(diagonal / mass, off, select='i',
                                       select_range=(0, count - 1))
    return r, np.sqrt(values), vectors / np.sqrt(mass)[:, None]


# ---- Example inputs (rough typical values) ----
R, core, gate_length = 5.0, 3.0, 30.0
eps_r, temperature = 9.0, 300.0
mass_wire, mass_oxide, barrier = 0.2, 0.3, 2.5
metal_length, breakdown, oxide_drop = 0.05, 8.0, 0.5
shell = R - core
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9
kT = const.k * temperature / const.e
k1 = x1 / R
energy_scale = coulomb / (eps_r * R)
lead = energy_scale * amplitudes[0]


def energy(z):
    return energy_scale * series(z / R)


def mode_energy(modes, z):
    _, rates, shapes = modes
    return 2 * pi * coulomb * np.sum(shapes[0]**2 * np.exp(-rates * z) / rates)


uniform = radial_modes(R, 500, lambda r: np.full_like(r, eps_r))
assert abs(uniform[1][0] / k1 - 1) < 1e-4
for z in (5.0, 10.0, 20.0):
    assert abs(mode_energy(uniform, z) / energy(z) - 1) < 1e-3


# ---- Unequal permittivities of core and shell ----
def layered_rate(eps_core, eps_shell):
    def mismatch(k):
        d0 = j0(k * core) * y0(k * R) - y0(k * core) * j0(k * R)
        d1 = j1(k * core) * y0(k * R) - y1(k * core) * j0(k * R)
        return eps_core * j1(k * core) * d0 - eps_shell * j0(k * core) * d1
    return brentq(mismatch, 1.2 / R, 3.8 / R)


layered = []
for eps_core, eps_shell in ((9.0, 7.0), (9.0, 18.0), (4.0, 3.1)):
    modes = radial_modes(
        R, 500, lambda r: np.where(r < core, eps_core, eps_shell))
    rate = layered_rate(eps_core, eps_shell)
    assert abs(modes[1][0] / rate - 1) < 1e-3
    layered.append((eps_core, eps_shell, rate, mode_energy(modes, 10.0)))


# ---- Field penetration into the gate metal (Thomas-Fermi) ----
def metal_mismatch(k):
    decay = np.sqrt(1 / metal_length**2 - k**2)
    ratio = k1e(decay * R) / k0e(decay * R)
    return eps_r * k * j1(k * R) - j0(k * R) * decay * ratio


metal_rate = brentq(metal_mismatch, 1.0 / R, k1)
metal_modes = radial_modes(
    5.6, 2240, lambda r: np.where(r < R, eps_r, 1.0),
    loss=lambda r: np.where(r < R, 0.0, 1 / metal_length**2))
assert abs(metal_modes[1][0] / metal_rate - 1) < 1e-3
metal_energy = mode_energy(metal_modes, 10.0)


# ---- Transverse spread in the lowest hard-wall subband ----
def density(r):
    return j0(x1 * r / core)**2 * r


form_factor = (quad(lambda r: density(r) * j0(k1 * r), 0, core)[0]
               / quad(density, 0, core)[0])
r_fd, rates_fd, shapes_fd = uniform
weight = np.where(r_fd < core, density(r_fd), 0.0)
weight /= weight.sum()
spread_fd = 2 * pi * coulomb * np.sum(
    (weight @ shapes_fd)**2 * np.exp(-rates_fd * 20.0) / rates_fd)
assert abs(spread_fd / (form_factor**2 * lead * np.exp(-k1 * 20)) - 1) < 2e-3

kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18 / mass_wire
x_m1 = jn_zeros(1, 1)[0]
ground = kinetic * (x1 / core)**2
spacing = kinetic * (x_m1**2 - x1**2) / core**2
swirl = radial_modes(core, 500, np.ones_like, loss=lambda r: 1 / r**2)
still = radial_modes(core, 500, np.ones_like)
spacing_fd = kinetic * (swirl[1][0]**2 - still[1][0]**2)
assert abs(spacing_fd / spacing - 1) < 2e-3

# ---- Classical local carriers: density for a 10 % higher decay constant ----
tail = lead * form_factor**2
carrier_density = (1.1**2 - 1) * k1 * kT / (2 * tail)
step = 0.05
axis = np.arange(-600, 601) * step
kernel = tail * np.exp(-k1 * np.abs(axis[:, None] - axis[None, :]))
response = np.eye(axis.size) + carrier_density / kT * step * kernel
screened = np.linalg.solve(response, kernel[:, 600])
screened_rate = np.log(screened[680] / screened[760]) / (80 * step)
assert abs(screened_rate / (1.1 * k1) - 1) < 1e-3
wavelength = const.h / np.sqrt(
    2 * pi * mass_wire * const.m_e * const.k * temperature) * 1e9
occupancy = carrier_density * wavelength / 2


# ---- Finite gate length: grounded end planes, leading mode ----
def end_ratio(length, z):
    return ((1 - np.exp(-k1 * (length - z)))**2
            / (1 - np.exp(-2 * k1 * length)))


def end_ratio_images(length, z):
    first, second = (length - z) / 2, (length + z) / 2
    shifts = 2 * length * np.arange(-20, 21)
    direct = np.exp(-k1 * np.abs(second - first + shifts))
    mirrored = np.exp(-k1 * np.abs(second + first + shifts))
    return np.sum(direct - mirrored) * np.exp(k1 * z)


for length in (15.0, gate_length):
    assert abs(end_ratio(length, 10.0) - end_ratio_images(length, 10.0)) < 1e-10
end_change = end_ratio(gate_length, 10.0) - 1


# ---- Oxide fields: one electron, and the gate bias ----
def radial_field(r):
    """Field at z = 0 in units of e/(4 pi eps R^2), with r in units of R."""
    image = quad(lambda k: k * i1e(k * r) * k0e(k) / i0e(k)
                 * np.exp(k * (r - 2)), 0, 60, limit=300)[0]
    return 1 / r**2 + 2 / pi * image


assert abs(radial_field(1.0) - 2 * wall_charge[300]) < 1e-6
electron_field = 10 * energy_scale / R * radial_field(core / R)
bias_field = 10 * oxide_drop / (core * np.log(R / core))
drop_check = quad(lambda r: bias_field / 10 * core / r, core, R)[0]
assert abs(drop_check - oxide_drop) < 1e-10
assert max(electron_field, bias_field) < breakdown

# ---- Tunnelling through the shell: planar barrier, matched waves ----
oxide_kappa = np.sqrt(2 * mass_oxide * const.m_e * barrier * const.e) \
    / const.hbar * 1e-9
wkb = np.exp(-2 * oxide_kappa * shell)
v = x1 / core / mass_wire
w = oxide_kappa / mass_oxide
down, up = np.exp(-oxide_kappa * shell), np.exp(oxide_kappa * shell)
matching = np.array([[-1, 1, 1, 0], [1j * v, -w, w, 0],
                     [0, down, up, -1], [0, -w * down, w * up, -1j * v]])
transmitted = np.linalg.solve(matching, np.array([1, 1j * v, 0, 0]))[3]
transmission = abs(transmitted)**2
assert abs(np.log10(transmission / wkb)) < 1
speed = const.hbar * x1 / (core * 1e-9) / (mass_wire * const.m_e)
escape_time = 2 * core * 1e-9 / (speed * transmission)
thermal_speed = np.sqrt(const.k * temperature / (mass_wire * const.m_e))
transit_time = gate_length * 1e-9 / thermal_speed
assert escape_time > 1000 * transit_time

thermal_distance = brentq(lambda z: energy(z) - kT, 0.5, 10.0)

# ---- Output ----
print(f"first, second zero of J0: {x1:.6f}, {x2:.6f}")
print(f"J1 at first zero: {j1(x1):.6f}")
print(f"scaled leading amplitude: {amplitudes[0]:.5f}")
print(f"decay rate*R from wall charge, s=4 to 5: {measured_rate:.6f}")
print(f"total induced charge / q: {total_wall_charge:.6f}")
print(f"relative remainder at s=1, s=2: {remainder(1):.5f}, {remainder(2):.6f}")
print(f"image constant: {image_constant:.5f}")
print(f"R, core radius, shell: {R:.1f}, {core:.1f}, {shell:.1f} nm")
print(f"gate length: {gate_length:.0f} nm; temperature: {temperature:.0f} K")
print(f"relative permittivity, core and shell: {eps_r:.1f}")
print(f"e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"e^2/(4 pi eps R): {1000*energy_scale:.3f} meV")
print(f"decay constant: {k1:.5f} 1/nm; decay length: {1/k1:.4f} nm")
print(f"leading energy prefactor: {1000*lead:.3f} meV")
print(f"self-image energy per electron: "
      f"{-500*energy_scale*image_constant:.3f} meV")
print("z (nm): W (meV), ungated Coulomb (meV), first term/W")
for z in (2.0, 5.0, 10.0, 15.0, 20.0):
    bare = coulomb / (eps_r * z)
    print(f"{z:.0f}: {1000*energy(z):.5f}, {1000*bare:.3f}, "
          f"{lead*np.exp(-k1*z)/energy(z):.6f}")
print(f"kT: {1000*kT:.3f} meV; W = kT at z = {thermal_distance:.3f} nm")
print("core eps, shell eps: decay constant (1/nm), W at 10 nm (meV)")
for eps_core, eps_shell, rate, value in layered:
    print(f"{eps_core:.1f}, {eps_shell:.1f}: {rate:.4f}, {1000*value:.4f}")
print(f"metal screening length: {metal_length:.2f} nm")
print(f"with it: decay constant {metal_rate:.4f} 1/nm, "
      f"change {100*(metal_rate/k1-1):.2f} %")
print(f"with it: W at 10 nm {1000*metal_energy:.4f} meV")
print(f"transverse form factor F, F^2: {form_factor:.4f}, {form_factor**2:.4f}")
print(f"effective mass in wire: {mass_wire:.2f} m_e")
print(f"lowest subband energy: {1000*ground:.1f} meV")
print(f"subband spacing: {1000*spacing:.1f} meV")
print(f"carrier density for +10 % decay constant (classical local response): {carrier_density:.5f} 1/nm")
print(f"same density: {carrier_density*1e7:.3e} 1/cm")
print(f"thermal wavelength: {wavelength:.2f} nm")
print(f"density*wavelength/2 at that density: {occupancy:.4f}")
print(f"grounded gate ends, change of W at 10 nm: {100*end_change:.4f} %")
print(f"one-electron field at oxide: {electron_field:.3f} MV/cm")
print(f"bias field at {oxide_drop:.1f} V oxide drop: {bias_field:.2f} MV/cm")
print(f"rough breakdown field (input): {breakdown:.0f} MV/cm")
print(f"oxide barrier, mass: {barrier:.1f} eV, {mass_oxide:.1f} m_e")
print(f"tunnelling, WKB and matched: {wkb:.2e}, {transmission:.2e}")
print(f"escape time: {escape_time*1e6:.3f} us")
print(f"thermal transit time: {transit_time*1e12:.3f} ps")
print("every check passed")
```

Printed output:

```
first, second zero of J0: 2.404826, 5.520078
J1 at first zero: 0.519147
scaled leading amplitude: 3.08578
decay rate*R from wall charge, s=4 to 5: 2.404829
total induced charge / q: -1.000000
relative remainder at s=1, s=2: 0.04705, 0.002000
image constant: 0.87069
R, core radius, shell: 5.0, 3.0, 2.0 nm
gate length: 30 nm; temperature: 300 K
relative permittivity, core and shell: 9.0
e^2/(4 pi eps0): 1.43996 eV nm
e^2/(4 pi eps R): 31.999 meV
decay constant: 0.48097 1/nm; decay length: 2.0792 nm
leading energy prefactor: 98.743 meV
self-image energy per electron: -13.931 meV
z (nm): W (meV), ungated Coulomb (meV), first term/W
2: 53.14769, 79.998, 0.710001
5: 9.33400, 31.999, 0.955067
10: 0.80643, 16.000, 0.998004
15: 0.07267, 10.666, 0.999911
20: 0.00656, 8.000, 0.999996
kT: 25.852 meV; W = kT at z = 3.113 nm
core eps, shell eps: decay constant (1/nm), W at 10 nm (meV)
9.0, 7.0: 0.4472, 1.1668
9.0, 18.0: 0.5677, 0.3264
4.0, 3.1: 0.4467, 2.6395
metal screening length: 0.05 nm
with it: decay constant 0.4403 1/nm, change -8.46 %
with it: W at 10 nm 1.1129 meV
transverse form factor F, F^2: 0.8917, 0.7952
effective mass in wire: 0.20 m_e
lowest subband energy: 122.4 meV
subband spacing: 188.4 meV
carrier density for +10 % decay constant (classical local response): 0.01663 1/nm
same density: 1.663e+05 1/cm
thermal wavelength: 9.62 nm
density*wavelength/2 at that density: 0.0800
grounded gate ends, change of W at 10 nm: -0.0133 %
one-electron field at oxide: 0.187 MV/cm
bias field at 0.5 V oxide drop: 3.26 MV/cm
rough breakdown field (input): 8 MV/cm
oxide barrier, mass: 2.5 eV, 0.3 m_e
tunnelling, WKB and matched: 1.96e-08, 2.00e-08
escape time: 0.647 us
thermal transit time: 0.199 ps
every check passed
```
